# Tensile Silicon on Relaxed SiGe: Electron Well, Hole Barrier

## A smaller gap can hold one carrier and repel the other

Take a thin silicon layer with a gap of 0.929 eV between two thick regions of a material with a gap of 1.009 eV. It is tempting to conclude that the layer is a well for electrons and for holes. Test this with two numbers. Let $W_e$ be the drop of the conduction edge on entering the layer, and $W_h$ the rise of the valence edge. A positive value means a well for that carrier. The gap shrinks by the sum of the two:

$$W_e+W_h=1.009-0.929=0.080\ \text{eV}.$$

The gaps fix this sum and nothing more. If the conduction edge drops by 0.159 eV, then $W_h=0.080-0.159=-0.079$ eV. The valence edge has gone down too, and holes, whose energy is minus the electron energy, meet a barrier.

These are the values, up to rounding, for tensile Si on relaxed Si$_{0.7}$Ge$_{0.3}$ in the model below. Both edges of the Si lie below those of the SiGe, which is called type-II alignment.

## The counter-example in full

The Si layer is 6 nm thick and grown coherently on a (001) surface, with relaxed SiGe on both sides. "Flat band" means no electric field. Band edges are electron energies measured from the average valence energy of the SiGe. Algebra is in atomic units ($\hbar=m_e=e=1$); for numbers, $\hbar^2/2m_e=0.0381$ eV nm². The material parameters are rough typical values.

**Strain.** The layer takes the in-plane lattice constant of the SiGe, so

$$\varepsilon_\parallel=\frac{a_{\rm SiGe}}{a_{\rm Si}}-1=1.254\,\%,$$

with $a_{\rm Si}=0.5431$ nm and $a_{\rm SiGe}=0.5499$ nm (the percentage uses unrounded values). The normal strain $\varepsilon_\perp$ is free and minimizes the elastic energy density

$$u=\tfrac12C_{11}(2\varepsilon_\parallel^2+\varepsilon_\perp^2)+C_{12}(\varepsilon_\parallel^2+2\varepsilon_\parallel\varepsilon_\perp).$$

Setting $\partial u/\partial\varepsilon_\perp=C_{11}\varepsilon_\perp+2C_{12}\varepsilon_\parallel=0$ gives

$$\varepsilon_\perp=-\frac{2C_{12}}{C_{11}}\varepsilon_\parallel=-2\,\frac{64}{166}\,(1.254\,\%)=-0.967\,\%.$$

The trace is $\mathrm{tr}\,\varepsilon=2\varepsilon_\parallel+\varepsilon_\perp=1.541\,\%$.

**Valence edges.** The valence states at zero wavevector are built from orbitals $X,Y,Z$ with spin. Strain shifts orbital $i$ by $3b(\varepsilon_{ii}-\mathrm{tr}\,\varepsilon/3)$, with $b=-2.1$ eV. Since $\varepsilon_\perp-\mathrm{tr}\,\varepsilon/3=\tfrac23(\varepsilon_\perp-\varepsilon_\parallel)$, the orbital $Z$ shifts by

$$D=2b(\varepsilon_\perp-\varepsilon_\parallel)=0.0933\ \text{eV},$$

and $X$ and $Y$ each shift by $-D/2$, so that the average stays put. Both factors in $D$ are negative under tension, hence $D>0$.

Spin-orbit coupling adds $(\Delta_0/3)\,\mathbf L\cdot\boldsymbol\sigma$, where $\mathbf L\cdot\boldsymbol\sigma=2\mathbf L\cdot\mathbf S=j(j+1)-\tfrac{11}{4}$. This equals $1$ for $j=\tfrac32$ and $-2$ for $j=\tfrac12$. Without strain the valence top therefore lies $\Delta_0/3$ above the average.

With strain, the state with $j_z=\tfrac32$ contains only $X$ and $Y$. This is the heavy hole:

$$E_{HH}=\frac{\Delta_0}{3}-\frac D2.$$

For $j_z=\tfrac12$ there are two basis states, $Z\!\uparrow$ and $(L_z=1)\!\downarrow$. Write $2\mathbf L\cdot\mathbf S=2L_zS_z+L_+S_-+L_-S_+$. The first term gives $0$ and $-1$ on the diagonal, and the ladder terms give $\sqrt2$ off it. The matrix is

$$\begin{pmatrix}D&\sqrt2\,\Delta_0/3\\ \sqrt2\,\Delta_0/3&-D/2-\Delta_0/3\end{pmatrix}.$$

Its mean diagonal is $D/4-\Delta_0/6$ and half the diagonal difference is $\tfrac12(\tfrac32D+\tfrac13\Delta_0)$. The square of that half-difference plus $2\Delta_0^2/9$ equals $\tfrac14(\Delta_0^2+\Delta_0D+\tfrac94D^2)$. The upper eigenvalue, the light hole, is

$$E_{LH}=-\frac{\Delta_0}6+\frac D4+\frac12\sqrt{\Delta_0^2+\Delta_0D+\tfrac94D^2}.$$

For $D>0$ the root exceeds $\Delta_0$, so $E_{LH}-E_{HH}>\tfrac34D>0$: tension puts the light hole on top. With $\Delta_0=0.0440$ eV,

$$E_{LH}=-0.0073+0.0233+0.0800=0.0960\ \text{eV}.$$

These energies are relative to the average of the Si layer itself. That average lies below the SiGe average by $sy$, where $y=0.30$ is the Ge fraction and $s=0.45$ eV, so by 0.135 eV. The offset is taken for the layer as strained, so its volume change is already included. On the common scale:

- Si light-hole edge: $0.0960-0.1350=-0.0390$ eV.
- Si heavy-hole edge: $-0.1670$ eV.
- SiGe valence edge, with $\Delta_0'=0.1178$ eV: $\Delta_0'/3=0.0393$ eV.

The hole barrier is

$$\Delta E_v=0.0393-(-0.0390)=0.0783\ \text{eV}.$$

Heavy holes meet a higher barrier, 0.206 eV. Tension does raise the light-hole edge, but from a starting point that is too low.

**Conduction edges.** The six $\Delta$ valleys lie along the cubic axes. A valley along axis $i$ lies above the layer's average valence energy by

$$\frac{\Delta_0}{3}+E_g+a_g\,\mathrm{tr}\,\varepsilon+\Xi_u\Big(\varepsilon_{ii}-\frac{\mathrm{tr}\,\varepsilon}{3}\Big),$$

where $E_g$ is the unstrained gap, $a_g=1.7$ eV and $\Xi_u=9.2$ eV. For the two valleys along the growth axis, called $\Delta_2$, the last bracket is $\tfrac23(\varepsilon_\perp-\varepsilon_\parallel)=-1.481\,\%$. On the common scale,

$$E_{\Delta2}=-0.1350+0.0147+1.120+0.0262-0.1362=0.8897\ \text{eV}.$$

The SiGe edge is $0.0393+1.009=1.0483$ eV, so $W_e=0.1586$ eV. The other four valleys of Si lie at 1.0940 eV, which is 0.0457 eV above the SiGe edge. The layer is thus a well for two of the six valleys and a barrier for the rest.

The smallest gap in the structure runs across the interface, from the SiGe valence edge to the Si $\Delta_2$ edge: $0.8897-0.0393=0.850$ eV. It is smaller than the gap of either material.

## The correct general statement

**Alignment.** Let a Si layer under tension ($D>0$) have its average valence energy lower than that of the relaxed SiGe by $sy$. It is a barrier for holes if and only if

$$\Delta E_v=sy+\frac{\Delta_0'}{3}-E_{LH}(D)>0.$$

A simpler sufficient condition is

$$sy+\frac{\Delta_0'-\Delta_0}{3}>D.$$

**Confinement.** Let the regions outside the layer be infinitely thick and the bands flat. For a carrier in a single band, such as an electron in one valley, a bound state exists if the layer lowers its energy by any $W>0$. If the layer raises every hole edge above the outside edge, no hole state lies below that outside edge.

*Proof of the sufficient condition.* The derivative of an eigenvalue with respect to $D$ is the expectation value of the derivative of the matrix, here $\mathrm{diag}(1,-\tfrac12)$. That expectation value is at most 1. Since $E_{LH}(0)=\Delta_0/3$, integration gives $E_{LH}(D)\le\Delta_0/3+D$. Insert this in $\Delta E_v$ and the condition follows. In the example the left side is $0.1350+0.0246=0.1596$ eV and the right side is 0.0933 eV.

In this model $sy$, $\Delta_0'-\Delta_0$ and $D$ are all proportional to $y$. The condition therefore holds at every Ge fraction if it holds at one, as long as the linear parameters apply.

*Proof that a well binds.* Let $V=-W$ for $|z|<L/2$ and zero outside, with mass $m$. Take the normalized trial function $\psi=\sqrt\kappa\,e^{-\kappa|z|}$. Its kinetic energy is $\frac1{2m}\int|\psi'|^2dz=\kappa^2/2m$. The probability inside the layer is $2\int_0^{L/2}\kappa e^{-2\kappa z}dz=1-e^{-\kappa L}$. Hence

$$\langle H\rangle=\frac{\kappa^2}{2m}-W\big(1-e^{-\kappa L}\big)\le\frac{\kappa^2}{2m}-W\kappa L\Big(1-\frac{\kappa L}2\Big).$$

For small $\kappa$ the term linear in $\kappa$ wins and the energy is negative. The ground state lies at or below any trial energy, so it is bound. $\square$

*Proof that a barrier does not.* In terms of hole energy, for motion along $z$,

$$H=-\frac12\frac{d}{dz}G\frac{d}{dz}+U(z).$$

Here $G$ is the diagonal matrix of inverse masses of the orbitals: $\gamma_1+4\gamma_2$ for $Z$ and $\gamma_1-2\gamma_2$ for $X$ and $Y$. With $\gamma_1=4.3$ and $\gamma_2=0.35$ these are 5.7 and 3.6, both positive. $U$ is the SiGe valence edge minus the local valence matrix. Its eigenvalues are at least zero in the SiGe and at least $\Delta E_v$ in the Si. Therefore

$$\langle H\rangle=\frac12\int\psi'^\dagger G\psi'\,dz+\int\psi^\dagger U\psi\,dz\ge0,$$

and no state has negative energy. $\square$ The mixing of light and split-off holes is included; motion in the plane is not.

## Levels in the example

For the electron ground state take $\cos kz$ inside and $e^{-\kappa|z|}$ outside. Continuity of $\psi'/\psi$ gives $k\tan(kL/2)=\kappa$, and the energies give $k^2+\kappa^2=2mW_e$. Then $1/\cos^2(kL/2)=1+\kappa^2/k^2=2mW_e/k^2$. With $x=kL/2$,

$$\cos x=\frac xR,\qquad R=\frac L2\sqrt{2mW_e},\qquad 0<x<\frac\pi2.$$

For $m=0.92$ and $L=6$ nm, $R=3\sqrt{0.92\times0.1586/0.0381}=5.87$ and $x=1.34$. The level lies $(0.0381/0.92)(2x/6)^2=0.0083$ eV above the well bottom. A further level appears each time $R$ passes a multiple of $\pi/2$, because at threshold the outside function is flat. Here $2R/\pi=3.7$, so there are four levels. Direct diagonalization gives the same ground energy and the same number. With the well made a hundred times shallower, the trial energy is $-3.4\times10^{-4}$ eV and the numerical level $-3.8\times10^{-4}$ eV: still bound.

Holes behave differently. Take the light-hole mass of the strained Si, 0.177, everywhere. With 40 nm of SiGe on each side, the lowest light-hole level is $1.22\times10^{-3}$ eV above the SiGe edge; with 80 nm it is $3.19\times10^{-4}$ eV. The ratio is 3.8, close to the factor 4 of a particle in a box of doubled width. This state belongs to the SiGe, so both levels scale roughly as the inverse of the SiGe light-hole mass. With the Si values of $\gamma_1$ and $\gamma_2$ that mass is 0.200 and the levels would be about 12% lower. Ge, however, makes light holes lighter: interpolations between Si and Ge give about 0.10 to 0.16, which would raise the levels instead. The bound electron level stays fixed under the same change, to within $10^{-8}$ eV.

## What would reverse the result

Tension alone does not decide the sign. With $s$ fixed, the barrier vanishes at $b=-3.89$ eV instead of $-2.1$ eV. With $b$ fixed, it vanishes at $s=0.189$ eV instead of 0.45 eV. The conclusion thus survives moderate errors in either parameter, while the size of the barrier does not: since $\partial\Delta E_v/\partial s=y$, an error of 0.03 eV in $s$ moves it by 0.009 eV.

Two limits show how the barrier grows with Ge fraction. For $D\ll\Delta_0$, expanding the root gives $E_{LH}\approx\Delta_0/3+D/2$. For $D\gg\Delta_0$ the root tends to $\tfrac32D+\tfrac13\Delta_0$, so $E_{LH}\approx D$: the state has become a pure $Z$ orbital. Per unit Ge fraction, $D$ is $0.0933/0.3=0.311$ eV and $(\Delta_0'-\Delta_0)/3$ is 0.082 eV. The slope of the barrier therefore falls from $0.45+0.082-0.156=0.376$ eV to $0.45+0.082-0.311=0.221$ eV. The computed barriers at $y=0.1$, 0.2, 0.3 and 0.4 are 0.030, 0.055, 0.078 and 0.101 eV, and the last steps are already near the second slope.

Exchange the materials and the holes are confined. A compressed Si$_{0.7}$Ge$_{0.3}$ layer on relaxed Si has the higher average valence energy, and $D<0$ puts the heavy hole on top. The two effects now add, and the hole well is 0.206 eV deep.

## A barrier is not an empty layer

At temperature $T$ and low density, the classical hole density is proportional to $e^{-V/kT}$, because the integral over momentum is the same on both sides for equal masses. At 300 K, $kT=0.02585$ eV, and for light holes alone the ratio of densities is $e^{-0.0783/0.02585}=0.048$. In the middle of a 30 nm layer, a sum over quantum states gives the same value. For all holes together the ratio is lower, about half of this or less, because heavy holes share the band edge in the SiGe but not in the strained Si.

Averaged over the 6 nm layer, however, the ratio is 0.13. The decay length of a light hole at the SiGe edge, with mass $m=0.177$ along $z$, is

$$\frac1\kappa=\frac1{\sqrt{2m\Delta E_v}}=\sqrt{\frac{0.0381}{0.177\times0.0783}}=1.66\ \text{nm},$$

which is not small beside the half-thickness of 3 nm, so holes leak in from both sides. For electrons the corresponding ratio is about 360 for each $\Delta_2$ valley. Both figures use a single band with one mass throughout.

## A gate can pull holes into the silicon

Now let the Si be a cap of thickness $t=6$ nm between an oxide at $z=0$ and the SiGe. A gate field $F$ attracts holes to the oxide. Their potential energy is $Fz+\Delta E_v$ in the cap and $Fz$ in the SiGe. It has two minima, $\Delta E_v$ at the oxide and $Ft$ just beyond the cap. They are level at

$$F=\frac{\Delta E_v}{t}=\frac{0.0783\ \text{V}}{6\ \text{nm}}=0.130\ \text{MV/cm}.$$

Below this field the deeper minimum is in the SiGe: a buried channel.

Quantum motion raises the field needed. Against a hard wall, the lowest level in a uniform field lies $e_1=2.338\,(F^2/2m)^{1/3}$ above the minimum, where $-2.338$ is the first zero of the Airy function. The oxide is nearly a hard wall, but the Si step is soft. At the step $\psi'/\psi\approx\kappa$, so the wave extrapolates to zero at $t-1/\kappa$, as if the wall stood there. The buried level is then $F(t-1/\kappa)+e_1$ and the surface level $\Delta E_v+e_1$. They are equal at

$$F\approx\frac{\Delta E_v}{t-1/\kappa}=\frac{0.0783\ \text{V}}{(6-1.66)\ \text{nm}}=0.180\ \text{MV/cm}.$$

This needs $e_1\ll\Delta E_v$, which holds for heavy particles. With the mass multiplied by 100, the estimate is 0.1341 and the numerical value 0.1343 MV/cm. For the actual mass $e_1$ is about 0.09 eV, larger than the barrier, and the two levels merge into one broad state. Define takeover as the field at which half of the light-hole ground state lies in the cap. Diagonalization for one band with one mass gives 0.170 MV/cm, or 0.0017 eV/angstrom as a force; the estimate is 6% above it. With light and split-off holes coupled, the value is 0.175 MV/cm for Si values of $\gamma_1,\gamma_2$ throughout, and 0.168 to 0.172 MV/cm for interpolated SiGe values.

Thermal occupation broadens the change. With both light and heavy holes included, and equal in-plane densities of states assumed, the cap holds 5%, 14%, 46% and 94% of the holes at 0.05, 0.10, 0.20 and 0.40 MV/cm. At 0.20 MV/cm, above takeover, the cap still has less than half under this assumption; its share would be 52% with the heavy-hole density of states halved and 37% with it doubled. One reason is the heavy holes: their two minima become level only at $0.2062/6$ V/nm, or 0.34 MV/cm, and at takeover their ground level is only 0.014 eV above that of the light holes, less than $kT$.

## Beside real transistors

A Si cap of a few nanometres on relaxed SiGe with about 30% Ge is a real p-channel structure, and fields of some tenths of MV/cm are usual in inversion. With a uniform field, the model then predicts a buried channel at weak gate drive and mainly a surface channel at strong drive. One assumption that real devices break is the uniform field. By Gauss's law, 0.170 MV/cm corresponds to $1.1\times10^{12}$ charges per cm², so a hole density of that order screens the field within the channel itself. The size of the effect appears when the field and the light- and heavy-hole densities are solved together at 300 K, without doping. Half of the light-hole ground state then lies in the cap only at a surface field near 0.24 MV/cm, instead of 0.170. Half of all holes lie there only near 0.46 MV/cm, instead of just above 0.20. At 0.40 MV/cm the cap holds roughly 45% of the holes, not 94%, and at 1 MV/cm nearly three quarters. These values take an in-plane mass of 0.276 for both hole types. A common mass between 0.2 and 0.5 moves the shares by about one percentage point. A heavy-hole in-plane mass two or three times larger lowers the share at 0.40 MV/cm to 41% or 38% and raises the field for half of all holes to 0.50 or 0.53 MV/cm. The uniform-field values are thus low-density results, and with screening the surface channel takes over only gradually.

The other effects estimated here are smaller. Changing the mass by a factor 1.5 either way moves takeover between 0.163 and 0.182 MV/cm. An error of 0.009 eV in the barrier moves it by 0.017 MV/cm. Holes penetrate about 0.15 nm into an oxide barrier of 4.5 eV. With an oxide mass of 0.4, continuity of $\psi'/m$ turns this into a wall shift of $0.145\times0.4/0.177=0.33$ nm, which lowers takeover by about 6%, to 0.159 MV/cm. At $1.1\times10^{12}$ cm⁻² the Fermi energy of one filled subband would be 0.010 eV, below $kT$, so Boltzmann weights are a fair first approximation. Graded interfaces and the mixing of hole bands by in-plane motion are left out, and their effect has not been computed here. The remaining values are in the numerical output.

## Computed results

```
Ge fraction 0.30; Si width 6.0 nm; T 300 K
lattice Si, SiGe: 0.5431, 0.5499 nm
C11, C12: 166, 64 GPa
Xi_u, a_gap, b: 9.2, 1.7, -2.1 eV
average offset slope s: 0.45 eV per unit Ge fraction
spin-orbit Si, SiGe: 0.0440, 0.1178 eV
unstrained gaps Si, SiGe: 1.120, 1.009 eV
Luttinger gamma1, gamma2: 4.3, 0.35
strain in plane, normal: 1.254, -0.967 %
D: 0.0933 eV
average valence energy of Si: -0.1350 eV
Si LH, HH edges: -0.0390, -0.1670 eV
SiGe valence edge: 0.0393 eV
Si Delta2, Delta4: 0.8897, 1.0940 eV
SiGe conduction edge: 1.0483 eV
electron well depth: 0.1586 eV
Delta4 barrier: 0.0457 eV
hole barrier, LH and HH: 0.0783, 0.2062 eV
gaps Si, SiGe, across: 0.929, 1.009, 0.850 eV
hole barrier at Ge fraction 0.1: 0.0304 eV
hole barrier at Ge fraction 0.2: 0.0550 eV
hole barrier at Ge fraction 0.3: 0.0783 eV
hole barrier at Ge fraction 0.4: 0.1010 eV
barrier vanishes at b = -3.89 eV (s fixed)
barrier vanishes at s = 0.189 eV (b fixed)
control, SiGe on Si, hole well: 0.2057 eV
electron mass along z: 0.92 m_e
LH mass z, in plane: 0.177, 0.276 m_e
HH mass z: 0.278 m_e
electron ground above well bottom: 0.00827 eV
same from matching condition: 0.00827 eV
bound electron levels: 4
electron level mesh shift: -1.9e-06 eV
well/100: numerical level -3.805e-04 eV
well/100: trial energy -3.419e-04 eV
hole level, sides 40 and 80 nm: 1.221e-03, 3.187e-04 eV
kT: 0.02585 eV; Boltzmann hole ratio: 0.0485
thick-layer hole density ratio: 0.0485
6 nm layer hole density ratio: 0.1321
6 nm electron ratio per Delta2 valley: 364.1
level-minima field: 0.1304 MV/cm
soft-wall estimate: 0.1803 MV/cm
takeover field: 0.1702 MV/cm = 0.00170 eV/angstrom
takeover, mass x10, x100: 0.1444, 0.1343 MV/cm
soft wall, mass x100: 0.1341 MV/cm
mesh, box shifts: 6.2e-06, 2.1e-15 MV/cm
mass /1.5, x1.5: 0.1824, 0.1632 MV/cm
thermal cap share at 0.05 MV/cm: 0.053
thermal cap share at 0.10 MV/cm: 0.140
thermal cap share at 0.20 MV/cm: 0.455
thermal cap share at 0.40 MV/cm: 0.943
HH minus LH ground at takeover: 0.0137 eV
sheet density equal to eps*F: 1.10e+12 cm^-2
one-subband Fermi energy at it: 0.0095 eV
oxide barrier, mass: 4.5 eV, 0.4 m_e
hole penetration into oxide: 0.145 nm
```
